**Symmetry matching of ring pi and iron orbitals in staggered ferrocene**

The program tests that the ten ring pi orbitals span $A_{1g}+A_{2u}+E_{1g}+E_{1u}+E_{2g}+E_{2u}$ in $D_{5d}$, and that, of these six species, $E_{2u}$ alone is absent from iron s, p and d. Here g and u mean even and odd under inversion, $k$ is the ring wave number, and $l$ and $m$ are the angular momentum labels of an iron orbital. Characters are computed from the action of all 20 operations on atomic positions, p vectors and polynomials, and projection operators check the symmetry orbitals. Assertions on STO-3G integrals confirm that symmetry-forbidden overlaps vanish and that every ring species except $E_{2u}$ has a nonzero overlap with iron s, p or d. With one fixed Hartree–Fock matrix, deleting the iron s, p and d functions shifts every ring level except e$_{2u}$. The program also asserts that two $|k|=2$ combinations keep zero overlap at four ring twists, and that a 5° tilt gives e$_{2u}$ a nonzero overlap. Iron f functions do contain $E_{2u}$ and overlap with the e$_{2u}$ ring orbitals, which marks the limit of the s, p, d statement. The e$_{2u}$ shift of −0.14 eV when they are added does not measure iron f bonding: it is mostly a repair of the minimal ring basis, and falls to about 0.01 eV with 6-31G on carbon and hydrogen.

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

## Program and output

```python
# Result under test: in staggered ferrocene (point group D5d) the ten ring pi
# orbitals span A1g+A2u+E1g+E1u+E2g+E2u; of these, only E2u is absent from iron s, p, d.
# Symbols: k = ring wave number (0, 1, 2); g/u = even/odd under inversion;
# l = angular momentum of an iron shell; z = fivefold axis; iron at the origin.
# Each carbon p orbital has its positive lobe on the iron side of its ring.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, k as k_boltzmann, e as e_charge
from pyscf import gto, scf

HARTREE_EV = physical_constants['Hartree energy in eV'][0]
FE_RING, CC, CH = 1.65, 1.43, 1.08            # angstrom, rough typical values
RING_RADIUS = CC / (2 * np.sin(np.pi / 5))
F_EXPONENTS = (0.4, 1.6)                      # bohr^-2, added iron f functions
TILT_DEG, SOURCE_K = 5.0, 373.0


def rot_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def rot_y(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, 0, s], [0, 1.0, 0], [-s, 0, c]])


def geometry(twist_deg=0.0, tilt_deg=0.0):
    """Carbon and hydrogen positions and iron-side ring normals.
    Lower atom j is the inversion image of upper atom j when twist = tilt = 0."""
    carbon, hydrogen, normal = [], [], []
    tilt = rot_y(np.radians(tilt_deg))
    for side in (1, -1):
        centre = np.array([0, 0, side * FE_RING])
        for j in range(5):
            phi = 2 * np.pi * j / 5
            if side < 0:
                phi += np.pi + np.radians(twist_deg)
            out = np.array([np.cos(phi), np.sin(phi), 0.0])
            turn = tilt if side > 0 else np.eye(3)
            carbon.append(centre + turn @ (RING_RADIUS * out))
            hydrogen.append(centre + turn @ ((RING_RADIUS + CH) * out))
            normal.append(turn @ np.array([0, 0, -float(side)]))
    return np.array(carbon), np.array(hydrogen), np.array(normal)


# ---------- the group, generated from three operations ----------
c5, c2, inv = rot_z(2 * np.pi / 5), np.diag([-1.0, 1, -1]), -np.eye(3)
group = [np.eye(3)]
for op in group:                               # the list grows until closed
    for gen in (c5, c2, inv):
        new = gen @ op
        if not any(np.allclose(new, old, atol=1e-9) for old in group):
            group.append(new)
assert len(group) == 20


def irrep_characters(op):
    sign = np.sign(np.linalg.det(op))
    proper = sign * op
    if proper[2, 2] > 0:
        alpha = np.arccos(np.clip((np.trace(proper) - 1) / 2, -1, 1))
        base = {'A1': 1, 'A2': 1, 'E1': 2 * np.cos(alpha),
                'E2': 2 * np.cos(2 * alpha)}
    else:
        base = {'A1': 1, 'A2': -1, 'E1': 0, 'E2': 0}
    table = {name + 'g': x for name, x in base.items()}
    table.update({name + 'u': sign * x for name, x in base.items()})
    return table


tables = [irrep_characters(op) for op in group]
names = list(tables[0])
chi = np.array([[t[n] for t in tables] for n in names])
assert np.allclose(chi @ chi.T / 20, np.eye(8), atol=1e-9)

# ---------- ring pi representation from positions and p vectors ----------
carbon, hydrogen, normal = geometry()


def pi_matrix(op):
    mat = np.zeros((10, 10))
    for a in range(10):
        dist = np.linalg.norm(carbon - op @ carbon[a], axis=1)
        b = int(np.argmin(dist))
        assert dist[b] < 1e-9
        mat[b, a] = normal[b] @ (op @ normal[a])
    return mat


# ---------- iron shells: action on polynomials at random points ----------
def shell_values(l, pts):
    x, y, z = pts.T
    r2 = x * x + y * y + z * z
    funcs = {0: [np.ones_like(x)], 1: [x, y, z],
             2: [x * y, y * z, x * z, x * x - y * y, 3 * z * z - r2],
             3: [z * (5 * z * z - 3 * r2), x * (5 * z * z - r2),
                 y * (5 * z * z - r2), x * y * z, z * (x * x - y * y),
                 x * (x * x - 3 * y * y), y * (3 * x * x - y * y)]}
    return np.array(funcs[l]).T


points = np.random.default_rng(1).normal(size=(40, 3))


def shell_character(l, op):
    mat = np.linalg.lstsq(shell_values(l, points),
                          shell_values(l, points @ op), rcond=None)[0]
    return np.trace(mat)


def reduce_characters(values):
    n = chi @ np.array(values) / 20
    assert np.allclose(n, np.round(n), atol=1e-8)
    return dict(zip(names, np.round(n).astype(int)))


def as_text(content):
    return ' + '.join((str(n) if n > 1 else '') + g
                      for g, n in content.items() if n)


pi_mats = [pi_matrix(op) for op in group]
ring = reduce_characters([np.trace(m) for m in pi_mats])
iron = {l: reduce_characters([shell_character(l, op) for op in group])
        for l in range(4)}
mirror = irrep_characters(inv @ c2)
identity = irrep_characters(np.eye(3))
for g in names:                                # short reduction formula
    assert abs(ring[g] - (identity[g] + mirror[g]) / 2) < 1e-9
unmatched = [g for g in names if ring[g] and not any(iron[l][g] for l in range(3))]
assert unmatched == ['E2u']
assert iron[3]['E2u'] == 2
for l in range(4):                             # sum of cos(m alpha), parity (-1)^l
    for n in (1, 2):
        alpha = 2 * np.pi * n / 5
        want = sum(np.cos(m * alpha) for m in range(-l, l + 1))
        turn = rot_z(alpha)
        assert abs(shell_character(l, turn) - want) < 1e-8
        assert abs(shell_character(l, inv @ turn) - (-1) ** l * want) < 1e-8


# ---------- symmetry orbitals and projection operators ----------
def symmetry_orbitals(k, parity):
    phase = 2 * np.pi * k * np.arange(5) / 5
    cols = [np.cos(phase)] if k == 0 else [np.cos(phase), np.sin(phase)]
    mat = np.array([np.concatenate([c, parity * c]) for c in cols]).T
    return mat / np.linalg.norm(mat, axis=0)


species = {'A1g': (0, 1), 'A2u': (0, -1), 'E1g': (1, 1),
           'E1u': (1, -1), 'E2g': (2, 1), 'E2u': (2, -1)}
salc = {g: symmetry_orbitals(*kp) for g, kp in species.items()}
for g, coeff in salc.items():
    row = chi[names.index(g)]
    projector = identity[g] / 20 * sum(x * m for x, m in zip(row, pi_mats))
    assert np.allclose(projector @ coeff, coeff, atol=1e-9)


# ---------- real overlap integrals ----------
def build(twist_deg=0.0, tilt_deg=0.0, f_exponents=()):
    carb, hyd, norm = geometry(twist_deg, tilt_deg)
    atoms = [['Fe', (0.0, 0.0, 0.0)]]
    atoms += [['C', tuple(map(float, x))] for x in carb]
    atoms += [['H', tuple(map(float, x))] for x in hyd]
    fe_basis = list(gto.basis.load('sto-3g', 'Fe'))
    fe_basis += [[3, [a, 1.0]] for a in f_exponents]
    mol = gto.M(atom=atoms, basis={'Fe': fe_basis, 'C': 'sto-3g', 'H': 'sto-3g'},
                verbose=0)
    loc = mol.ao_loc_nr()
    pi = np.zeros((mol.nao_nr(), 10))
    shells = {0: [], 1: [], 2: [], 3: []}      # iron shells: (min exponent, AOs)
    for ib in range(mol.nbas):
        aos = np.arange(loc[ib], loc[ib + 1])
        atom, l = mol.bas_atom(ib), mol.bas_angular(ib)
        if atom == 0:
            shells[l].append((mol.bas_exp(ib).min(), aos))
        elif atom <= 10 and l == 1:
            pi[aos, atom - 1] = norm[atom - 1]
    return mol, mol.intor('int1e_ovlp'), pi, shells


def normalized(vec, s):
    return vec / np.sqrt(np.diag(vec.T @ s @ vec))


def coupling(s, vec, aos):
    return np.linalg.svd(s[aos] @ vec, compute_uv=False)[0]


mol, S, pi, shells = build(f_exponents=F_EXPONENTS)
valence = {l: min(shells[l], key=lambda t: t[0])[1] for l in range(3)}
fe_spd = np.concatenate([aos for l in range(3) for _, aos in shells[l]])
fe_f = [aos for _, aos in shells[3]]
orbital = {g: normalized(pi @ c, S) for g, c in salc.items()}
overlap = {g: [coupling(S, v, valence[l]) for l in range(3)]
           for g, v in orbital.items()}
for g in species:
    for l in range(3):
        if iron[l][g] == 0:
            assert overlap[g][l] < 1e-9
    assert (max(overlap[g]) > 1e-3) == (g != 'E2u')
f_overlap = [coupling(S, orbital['E2u'], aos) for aos in fe_f]
assert max(f_overlap) > 1e-3

# ---------- one Fock matrix from superposed atoms; delete iron functions ----------
mf = scf.RHF(mol)
density = np.asarray(mf.get_init_guess(mol, key='minao'))
density = density * mol.nelectron / np.sum(density * S)
F = np.asarray(mf.get_hcore(mol) + mf.get_veff(mol, density))
for l in range(3):                             # Hamiltonian element also vanishes
    assert coupling(F, orbital['E2u'], valence[l]) < 1e-6

all_aos = np.arange(mol.nao_nr())
no_f = np.setdiff1d(all_aos, np.concatenate(fe_f))
no_iron = np.setdiff1d(no_f, fe_spd)


def solve(keep):
    block = np.ix_(keep, keep)
    return (keep,) + tuple(eigh(F[block], S[block]))


def ring_level(solution, vec):
    """Eigenvalue (eV), coefficients and weight of the most ring-like state."""
    keep, energy, c = solution
    weight = np.sum((c.T @ S[keep] @ vec) ** 2, axis=1)
    i = int(np.argmax(weight))
    return energy[i] * HARTREE_EV, c[:, i], weight[i]


without, with_spd, with_f = solve(no_iron), solve(no_f), solve(all_aos)
levels = {}
for g, v in orbital.items():
    e0, e1 = ring_level(without, v)[0], ring_level(with_spd, v)[0]
    levels[g] = (e0, e1, ring_level(with_spd, v)[2])
    assert (abs(e1 - e0) > 1e-3) == (g != 'E2u')
assert abs(levels['E2u'][1] - levels['E2u'][0]) < 1e-6
e2u_coeff = ring_level(with_spd, orbital['E2u'])[1]
iron_part = np.abs(e2u_coeff[np.isin(no_f, fe_spd)]).max()
assert iron_part < 1e-6
f_shift = ring_level(with_f, orbital['E2u'])[0] - levels['E2u'][1]

# ---------- sigma admixture, twist and tilt ----------
is_pi = np.abs(pi).sum(axis=1) > 0
sigma = no_iron[~is_pi[no_iron]]
b = S[sigma] @ orbital['E2u'][:, 0]
sigma_norm = np.sqrt(b @ np.linalg.solve(S[np.ix_(sigma, sigma)], b))

twist_rows = []
for twist in (0.0, 12.0, 24.0, 36.0):
    _, s_t, pi_t, sh_t = build(twist_deg=twist)
    iron_aos = np.concatenate([aos for l in range(3) for _, aos in sh_t[l]])
    four = pi_t @ np.hstack([salc['E2g'], salc['E2u']])
    sv = np.linalg.svd(s_t[iron_aos] @ four, compute_uv=False)
    assert sv[1] > 1e-3 and sv[2] < 1e-9
    twist_rows.append((twist, sv))

_, s_tilt, pi_tilt, sh_tilt = build(tilt_deg=TILT_DEG)
v_tilt = normalized(pi_tilt @ salc['E2u'], s_tilt)
tilt_leak = [coupling(s_tilt, v_tilt, min(sh_tilt[l], key=lambda t: t[0])[1])
             for l in range(3)]
assert max(tilt_leak) > 1e-5

# ---------- output ----------
reps = [np.eye(3), c5, c5 @ c5, c2, inv, inv @ c5, inv @ c5 @ c5, inv @ c2]
print('classes: E 2C5 2C5^2 5C2p i 2S10^3 2S10 5sigma_d')
print('chi ring pi:', *['%.0f' % (abs(np.trace(pi_matrix(r)))) for r in reps])
for l, label in enumerate('spdf'):
    print('chi iron %s:' % label,
          *['%.3f' % (shell_character(l, r) + 1e-12) for r in reps])
print('ring pi =', as_text(ring))
for l, label in enumerate('spdf'):
    print('iron %s =' % label, as_text(iron[l]))
print('ring species absent from iron s, p, d:', *unmatched)
print('Fe-ring centre %.2f, C-C %.2f, C-H %.2f angstrom' % (FE_RING, CC, CH))
print('ring radius %.3f angstrom, Fe-C %.3f angstrom'
      % (RING_RADIUS, np.hypot(RING_RADIUS, FE_RING)))
print('polar angle of carbon %.1f deg, dz2 nodal cone %.1f deg'
      % (np.degrees(np.arctan2(RING_RADIUS, FE_RING)),
         np.degrees(np.arccos(1 / np.sqrt(3)))))
print('group overlaps (STO-3G, no unit): species, 4s, 4p, 3d')
for g in species:
    print('  %s  %.4f  %.4f  %.4f' % ((g,) + tuple(overlap[g])))
print('ring levels (eV): species, iron s,p,d deleted, present, shift, ring weight')
for g, (e0, e1, w) in levels.items():
    print('  %s  %.3f  %.3f  %.3f  %.2f' % (g, e0, e1, abs(e1 - e0)
          if abs(e1 - e0) < 5e-4 else e1 - e0, w))
print('largest iron s,p,d coefficient in e2u level: below 1e-6:', iron_part < 1e-6)
for a, (x, _), o in zip(F_EXPONENTS, shells[3], f_overlap):
    print('e2u overlap with iron f, exponent %.1f bohr^-2: %.4f' % (x, o))
print('e2u level shift from iron f functions: %.3f eV' % f_shift)
print('norm of e2u pi orbital within sigma space: %.4f' % sigma_norm)
print('twist from staggered (deg): four singular overlaps of k=2 with iron s,p,d')
for twist, sv in twist_rows:
    print('  %.0f: ' % twist, *['%.4f' % x for x in sv])
print('e2u overlap after %.0f deg tilt of one ring: 4s %.4f, 4p %.4f, 3d %.4f'
      % ((TILT_DEG,) + tuple(tilt_leak)))
print('thermal energy at %.0f K: %.4f eV'
      % (SOURCE_K, k_boltzmann * SOURCE_K / e_charge))
print('all tests passed')
```

Printed output:

```
classes: E 2C5 2C5^2 5C2p i 2S10^3 2S10 5sigma_d
chi ring pi: 10 0 0 0 0 0 0 2
chi iron s: 1.000 1.000 1.000 1.000 1.000 1.000 1.000 1.000
chi iron p: 3.000 1.618 -0.618 -1.000 -3.000 -1.618 0.618 1.000
chi iron d: 5.000 0.000 0.000 1.000 5.000 0.000 0.000 1.000
chi iron f: 7.000 -1.618 0.618 -1.000 -7.000 1.618 -0.618 1.000
ring pi = A1g + E1g + E2g + A2u + E1u + E2u
iron s = A1g
iron p = A2u + E1u
iron d = A1g + E1g + E2g
iron f = A2u + E1u + 2E2u
ring species absent from iron s, p, d: E2u
Fe-ring centre 1.65, C-C 1.43, C-H 1.08 angstrom
ring radius 1.216 angstrom, Fe-C 2.050 angstrom
polar angle of carbon 36.4 deg, dz2 nodal cone 54.7 deg
group overlaps (STO-3G, no unit): species, 4s, 4p, 3d
  A1g  0.4516  0.0000  0.0206
  A2u  0.0000  0.3364  0.0000
  E1g  0.0000  0.0000  0.0661
  E1u  0.0000  0.4485  0.0000
  E2g  0.0000  0.0000  0.0390
  E2u  0.0000  0.0000  0.0000
ring levels (eV): species, iron s,p,d deleted, present, shift, ring weight
  A1g  -10.555  -8.809  1.746  0.95
  A2u  -7.844  -6.509  1.334  0.96
  E1g  -0.909  -1.338  -0.430  0.98
  E1u  -2.206  -1.932  0.274  0.95
  E2g  8.263  7.954  -0.309  0.98
  E2u  8.848  8.848  0.000  1.00
largest iron s,p,d coefficient in e2u level: below 1e-6: True
e2u overlap with iron f, exponent 0.4 bohr^-2: 0.3712
e2u overlap with iron f, exponent 1.6 bohr^-2: 0.0281
e2u level shift from iron f functions: -0.139 eV
norm of e2u pi orbital within sigma space: 0.0073
twist from staggered (deg): four singular overlaps of k=2 with iron s,p,d
  0:  0.0326 0.0326 0.0000 0.0000
  12:  0.0326 0.0326 0.0000 0.0000
  24:  0.0326 0.0326 0.0000 0.0000
  36:  0.0326 0.0326 0.0000 0.0000
e2u overlap after 5 deg tilt of one ring: 4s 0.0001, 4p 0.0184, 3d 0.0063
thermal energy at 373 K: 0.0321 eV
all tests passed
```
